# Spin-channel mixing and charge–magnetization mixing in self-consistent calculations: a program that tests the result

```python
"""
Result under test: linear mixing of collinear spin densities.
With n = up + down and m = up - down, one common parameter alpha gives the
same next densities in (up, down) and in (n, m).  Parameters alpha_n for n
and alpha_m for m act on the (up, down) residuals as the matrix
    P = 1/2 [[alpha_n + alpha_m, alpha_n - alpha_m],
             [alpha_n - alpha_m, alpha_n + alpha_m]].
Residual = output - input.  Model for convergence: one level of energy LEVEL
(Fermi energy = 0), half-width WIDTH and on-site repulsion U, in mean field
at zero temperature; u = U * (density of states per spin at Fermi energy).
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, simpson
from scipy.optimize import brentq


def spin_matrix(alpha_n, alpha_m):
    return 0.5 * np.array([[alpha_n + alpha_m, alpha_n - alpha_m],
                           [alpha_n - alpha_m, alpha_n + alpha_m]])


def mix_total_and_magnetization(old, new, alpha_n, alpha_m):
    """Mix n and m separately, then return the spin densities."""
    n_old, m_old = old[0] + old[1], old[0] - old[1]
    n_new, m_new = new[0] + new[1], new[0] - new[1]
    n = n_old + alpha_n * (n_new - n_old)
    m = m_old + alpha_m * (m_new - m_old)
    return np.array([(n + m) / 2, (n - m) / 2])


# ---- symbolic derivation of the matrix from the definition ----
an, am, a = sp.symbols("alpha_n alpha_m alpha")
up_in, dn_in, up_out, dn_out = sp.symbols("up_in dn_in up_out dn_out")
mixed = mix_total_and_magnetization((up_in, dn_in), (up_out, dn_out), an, am)
derived = sp.Matrix(list(mixed)).jacobian([up_out, dn_out])
claimed = sp.Matrix([[an + am, an - am], [an - am, an + am]]) / 2
assert (derived - claimed).applyfunc(sp.expand) == sp.zeros(2, 2)
direct = [up_in + a * (up_out - up_in), dn_in + a * (dn_out - dn_in)]
for via_nm, via_spin in zip(mixed, direct):
    assert sp.expand(via_nm.subs({an: a, am: a}) - via_spin) == 0
assert sp.solve(sp.expand(derived[0, 1]), an) == [am]

# ---- radial spin densities in electrons per cubic angstrom ----
radius = np.linspace(0.0, 12.0, 4001)


def gaussian(electrons, exponent):
    return electrons * (exponent / np.pi) ** 1.5 * np.exp(-exponent * radius**2)


def integrate(density):
    return simpson(4 * np.pi * radius**2 * density, x=radius)


rho_in = np.array([gaussian(3.0, 1.0), gaussian(2.0, 1.3)])
rho_out = np.array([gaussian(3.4, 0.8), gaussian(1.6, 1.1)])
ALPHA_N, ALPHA_M = 0.3, 0.8
P_example = spin_matrix(ALPHA_N, ALPHA_M)
rho_next = rho_in + P_example @ (rho_out - rho_in)
assert np.allclose(rho_next, mix_total_and_magnetization(
    rho_in, rho_out, ALPHA_N, ALPHA_M), atol=1e-13)
common_spin = rho_in + ALPHA_N * (rho_out - rho_in)
common_nm = mix_total_and_magnetization(rho_in, rho_out, ALPHA_N, ALPHA_N)
common_difference = np.max(np.abs(common_spin - common_nm))
assert common_difference < 1e-13
for vector, value in (([1, 1], ALPHA_N), ([1, -1], ALPHA_M)):
    assert np.allclose(P_example @ vector, value * np.array(vector))

N_in, N_out = integrate(rho_in.sum(0)), integrate(rho_out.sum(0))
M_in, M_out = integrate(rho_in[0] - rho_in[1]), integrate(rho_out[0] - rho_out[1])
N_next = integrate(rho_next.sum(0))
M_next = integrate(rho_next[0] - rho_next[1])
assert abs(N_in - N_out) < 1e-8 and abs(N_next - N_in) < 1e-8
assert abs(M_next - (M_in + ALPHA_M * (M_out - M_in))) < 1e-8
ALPHA_UP, ALPHA_DOWN = 0.8, 0.3
channel_mix = rho_in + np.diag([ALPHA_UP, ALPHA_DOWN]) @ (rho_out - rho_in)
N_channel = integrate(channel_mix.sum(0))
assert abs(N_channel - N_in - (ALPHA_UP - ALPHA_DOWN) / 2 * (M_out - M_in)) < 1e-8

# ---- loss of positivity at one point ----
point_in, point_out = np.array([0.10, 0.02]), np.array([0.90, 0.02])
point_separate = point_in + P_example @ (point_out - point_in)
point_common = mix_total_and_magnetization(point_in, point_out, ALPHA_N, ALPHA_N)
assert point_separate[1] < 0 and np.all(point_common >= 0)
samples = np.random.default_rng(1).random((2, 2, 500))
for alpha in np.linspace(0, 1, 11):
    assert mix_total_and_magnetization(*samples, alpha, alpha).min() > -1e-14

# ---- mean-field level with on-site repulsion, energies in eV ----
LEVEL, WIDTH, U = -1.0, 1.0, 2.5


def output_occupations(occ):
    energies = LEVEL + U * occ[::-1]
    return 0.5 - np.arctan(energies / WIDTH) / np.pi


start = np.array([0.55, 0.40])
for spin in (0, 1):
    centre = LEVEL + U * start[1 - spin]
    area = quad(lambda e: WIDTH / np.pi / ((e - centre)**2 + WIDTH**2),
                -np.inf, 0)[0]
    assert abs(area - output_occupations(start)[spin]) < 1e-7

occ0 = brentq(lambda x: output_occupations(np.array([x, x]))[0] - x, 0, 1,
              xtol=1e-14)
solution = np.array([occ0, occ0])
shifted_level = LEVEL + U * occ0
dos = WIDTH / np.pi / (shifted_level**2 + WIDTH**2)
u = U * dos
step = 1e-5
response = np.column_stack([
    (output_occupations(solution + step * e) - output_occupations(solution - step * e))
    / (2 * step) for e in np.eye(2)])
assert np.allclose(response @ [1, 1], [-u, -u], atol=1e-8)
assert np.allclose(response @ [1, -1], [u, -u], atol=1e-8)
assert 0 < u < 1


def error_factor(P):
    """Largest factor by which a small error is multiplied in one step."""
    return max(abs(np.linalg.eigvals(np.eye(2) - P @ (np.eye(2) - response))))


for pair in ((0.3, 1.5), (0.9, 0.4), (0.5, 0.5)):
    predicted = max(abs(1 - pair[0] * (1 + u)), abs(1 - pair[1] * (1 - u)))
    assert abs(error_factor(spin_matrix(*pair)) - predicted) < 1e-7
limit_n, limit_m = 2 / (1 + u), 2 / (1 - u)
best_n, best_m = 1 / (1 + u), 1 / (1 - u)
assert error_factor(spin_matrix(0.99 * limit_n, best_m)) < 1
assert error_factor(spin_matrix(1.01 * limit_n, best_m)) > 1
assert error_factor(spin_matrix(best_n, 0.99 * limit_m)) < 1
assert error_factor(spin_matrix(best_n, 1.01 * limit_m)) > 1
scan = np.linspace(0.01, 1.5, 150)
best_common = scan[np.argmin([error_factor(x * np.eye(2)) for x in scan])]
assert abs(best_common - 1) < 0.011
P_best = spin_matrix(best_n, best_m)
assert error_factor(P_best) < 1e-6
P_cut = np.diag(np.diag(P_best))

TOLERANCE, MAX_STEPS = 1e-10, 1000


def iterate(P):
    """Return convergence flag, number of mixing steps and all inputs."""
    occ, history = start.copy(), [start.copy()]
    for count in range(MAX_STEPS + 1):
        residual = output_occupations(occ) - occ
        if np.max(np.abs(residual)) < TOLERANCE:
            return True, count, np.array(history)
        occ = occ + P @ residual
        history.append(occ.copy())
    return False, MAX_STEPS, np.array(history)


ok_half, steps_half, path_half = iterate(0.5 * np.eye(2))
ok_one, steps_one, path_one = iterate(np.eye(2))
ok_best, steps_best, path_best = iterate(P_best)
ok_cut, steps_cut, path_cut = iterate(P_cut)
assert ok_half and ok_one and ok_best and not ok_cut
for path in (path_half, path_one, path_best):
    assert np.allclose(path[-1], solution, atol=1e-8)
assert steps_best < steps_one < steps_half
moments = path_one[:, 0] - path_one[:, 1]
observed = moments[41] / moments[40]
assert abs(observed - u) < 1e-4
assert error_factor(P_cut) > 1

# ---- numbers for the text ----
print("GAUSSIAN DENSITIES, one mixing step")
print(f"alpha_n, alpha_m = {ALPHA_N}, {ALPHA_M}")
print(f"P diagonal, off-diagonal = {P_example[0,0]:.3f}, {P_example[0,1]:.3f}")
print(f"common alpha {ALPHA_N}: max difference = {common_difference:.1e} e/A^3")
print(f"electrons in, out, next = {N_in:.4f}, {N_out:.4f}, {N_next:.4f}")
print(f"moment in, out, next = {M_in:.4f}, {M_out:.4f}, {M_next:.4f} (up-down electrons)")
print(f"alpha_up, alpha_down = {ALPHA_UP}, {ALPHA_DOWN}: electrons = {N_channel:.4f}")
print("ONE POINT, (up, down) in e/A^3")
print(f"input = {point_in[0]:.3f}, {point_in[1]:.3f}")
print(f"output = {point_out[0]:.3f}, {point_out[1]:.3f}")
print(f"next, separate parameters = {point_separate[0]:.3f}, {point_separate[1]:.3f}")
print(f"next, common {ALPHA_N} = {point_common[0]:.3f}, {point_common[1]:.3f}")
print("MEAN-FIELD LEVEL")
print(f"level, half-width, U = {LEVEL}, {WIDTH}, {U} eV")
print(f"nonmagnetic occupation per spin = {occ0:.5f}")
print(f"shifted level = {shifted_level:.5f} eV")
print(f"density of states per spin = {dos:.5f} 1/eV")
print(f"u = {u:.5f}; 1+u = {1+u:.5f}; 1-u = {1-u:.5f}")
print(f"upper limits alpha_n, alpha_m = {limit_n:.4f}, {limit_m:.4f}")
print(f"best alpha_n, alpha_m = {best_n:.4f}, {best_m:.4f}")
print(f"best P diagonal, off-diagonal = {P_best[0,0]:.4f}, {P_best[0,1]:.4f}")
print(f"common alpha with smallest error factor in scan = {best_common:.2f}")
print(f"error factor, common 0.5 = {error_factor(0.5*np.eye(2)):.4f}")
print(f"error factor, common 1 = {error_factor(np.eye(2)):.4f}")
print(f"observed moment ratio, common 1 = {observed:.5f}")
print(f"error factor, P without off-diagonal = {error_factor(P_cut):.4f}")
print(f"start (up, down) = {start[0]:.4f}, {start[1]:.4f}")
first_out = output_occupations(start)
print(f"first output (up, down) = {first_out[0]:.5f}, {first_out[1]:.5f}")
print(f"after one step with best P = {path_best[1,0]:.5f}, {path_best[1,1]:.5f}")
print(f"residual tolerance = {TOLERANCE:.0e} electrons")
print(f"steps, common 0.5 = {steps_half}")
print(f"steps, common 1 = {steps_one}")
print(f"steps, best separate parameters = {steps_best}")
print(f"P without off-diagonal: converged = {ok_cut} after {steps_cut} steps")
print("OK")
```

Output:

```
GAUSSIAN DENSITIES, one mixing step
alpha_n, alpha_m = 0.3, 0.8
P diagonal, off-diagonal = 0.550, -0.250
common alpha 0.3: max difference = 1.1e-16 e/A^3
electrons in, out, next = 5.0000, 5.0000, 5.0000
moment in, out, next = 1.0000, 1.8000, 1.6400 (up-down electrons)
alpha_up, alpha_down = 0.8, 0.3: electrons = 5.2000
ONE POINT, (up, down) in e/A^3
input = 0.100, 0.020
output = 0.900, 0.020
next, separate parameters = 0.540, -0.180
next, common 0.3 = 0.340, 0.020
MEAN-FIELD LEVEL
level, half-width, U = -1.0, 1.0, 2.5 eV
nonmagnetic occupation per spin = 0.45585
shifted level = 0.13961 eV
density of states per spin = 0.31222 1/eV
u = 0.78056; 1+u = 1.78056; 1-u = 0.21944
upper limits alpha_n, alpha_m = 1.1232, 9.1141
best alpha_n, alpha_m = 0.5616, 4.5571
best P diagonal, off-diagonal = 2.5593, -1.9977
common alpha with smallest error factor in scan = 1.00
error factor, common 0.5 = 0.8903
error factor, common 1 = 0.7806
observed moment ratio, common 1 = 0.78056
error factor, P without off-diagonal = 3.5571
start (up, down) = 0.5500, 0.4000
first output (up, down) = 0.50000, 0.38580
after one step with best P = 0.45040, 0.46354
residual tolerance = 1e-10 electrons
steps, common 0.5 = 163
steps, common 1 = 81
steps, best separate parameters = 4
P without off-diagonal: converged = False after 1000 steps
OK
```
